**Error comparison of second-law and third-law enthalpies**

A set of equilibrium constants K, measured at several temperatures, yields a reaction enthalpy in two ways. The second-law value comes from the slope of ln K against 1/T. The third-law value comes from each K separately, combined with entropies and enthalpy increments that were obtained without any use of K. The two values respond differently to scatter and to a constant factor in K. Whether they respond differently to a constant temperature offset depends on how K was obtained. These responses are derived here and applied to the oxidation of copper, followed by the electromotive force (emf) of a cell with an air electrode.

**1. Reaction, cell and premises**

The reaction is

2 Cu(s) + ½ O₂(g) → Cu₂O(s),

and all molar quantities refer to one mole of Cu₂O formed. The standard pressure is p° = 1 bar. Both solids are pure and have unit activity, and oxygen is an ideal gas.

In the cell, an electrolyte that conducts by oxide ions alone separates a Cu–Cu₂O mixture from air. The oxygen activity in the air is a = p(O₂)/p°. The emf E is the potential of the air electrode minus that of the copper electrode, measured at zero current with leads of the same metal. Two electrons pass per formula unit of Cu₂O, so the reaction Gibbs energy with oxygen taken from air is −2FE, where F is the Faraday constant.

The derivation uses four further premises.

(a) The heat capacity change of the reaction is zero from a reference temperature T₀ up to the highest temperature of measurement. The standard enthalpy ΔH and entropy ΔS of reaction are then constants.

(b) There are N ≥ 3 temperatures Tᵢ, equally spaced over a range ΔT, with both ends included. Their mean is T.

(c) The errors εᵢ of ln K are independent, with mean zero and a common standard deviation s. Other errors are absent until they are introduced by name.

(d) The ratio ΔT/T is small, and the error formulas are given to leading order in it. Temperature offsets are treated to first order, except where a result is obtained without expansion.

**2. From the emf to the equilibrium constant**

The reaction quotient for oxygen at activity a is a^(−1/2). The Gibbs energy of the cell reaction is therefore

−2FE = ΔG° + RT ln a^(−1/2) = ΔG° − ½RT ln a.

With ΔG° = −RT ln K this becomes

ln K = 2FE/(RT) − ½ ln a.   (1)

Inserting ΔG° = ΔH − TΔS gives the temperature dependence

ln K = ΔS/R − ΔH/(RT).   (2)

By equation (1), an error e in the emf produces an error 2Fe/(RT) in ln K. A standard deviation s in ln K thus corresponds to a standard deviation RTs/(2F) in the emf.

**3. The two estimates**

*Second law.* Write xᵢ = 1/Tᵢ and yᵢ = ln Kᵢ, and let x̄ be the mean of the xᵢ. By equation (2), y is linear in x with slope −ΔH/R. The unweighted least-squares slope is

b = Σ(xᵢ − x̄)yᵢ / Sₓₓ, with Sₓₓ = Σ(xᵢ − x̄)²,

and the second-law enthalpy is ΔH_II = −Rb. The intercept is fitted too, so no knowledge of ΔS enters.

*Third law.* For each substance define the free-energy function

φ(T) = −[G°(T) − H°(T₀)]/T = S°(T) − [H°(T) − H°(T₀)]/T.

The entropy S°(T) of a solid follows from its heat capacity, integrated from absolute zero, where the entropy of a perfectly ordered crystal is zero by the third law. That of the gas follows from its molecular energy levels. The reaction value Δφ is hence available without any measurement of K. From the definition, ΔG° = ΔH(T₀) − TΔφ. Setting this equal to −RT ln K gives

ΔH(T₀) = T(Δφ − R ln K).

Premise (a) makes ΔH(T) = ΔH(T₀), so the two methods estimate the same quantity. It also makes the enthalpy increment vanish from Δφ, which leaves Δφ = ΔS. The third-law enthalpy is the mean over the data,

ΔH_III = (1/N) Σ Tᵢ(Δφ − R ln Kᵢ).   (3)

**4. Scatter in the second-law value**

Insert yᵢ = ΔS/R − (ΔH/R)xᵢ + εᵢ into the slope. Because Σ(xᵢ − x̄) = 0, the constant drops out, and

b = −ΔH/R + Σ(xᵢ − x̄)εᵢ / Sₓₓ.

The errors are independent, so the variance of b is s² Σ(xᵢ − x̄)²/Sₓₓ² = s²/Sₓₓ. Therefore

σ_II = Rs/√Sₓₓ.   (4)

To evaluate Sₓₓ, write Tᵢ = T + τᵢ. To leading order in τᵢ/T, xᵢ − x̄ = −τᵢ/T², and so Sₓₓ = Στᵢ²/T⁴. The spacing of the temperatures is ΔT/(N − 1), which gives

τᵢ = [ΔT/(N − 1)] [i − (N + 1)/2],  i = 1, …, N.

The sum of [i − (N + 1)/2]² from i = 1 to N is N(N² − 1)/12. Hence

Στᵢ² = [ΔT²/(N − 1)²] · N(N² − 1)/12 = ΔT² N(N + 1)/[12(N − 1)].

Equation (4) becomes

σ_II = (RT²s/ΔT) √{12(N − 1)/[N(N + 1)]}.   (5)

For large N the fraction (N − 1)/(N + 1) tends to 1, and

σ_II → √12 RT²s/(ΔT√N).   (6)

**5. Scatter and the free-energy function in the third-law value**

In equation (3) the error εᵢ contributes −RTᵢεᵢ/N. The variance from scatter is therefore

σ_sc² = R²s² ΣTᵢ²/N².

Since Στᵢ = 0, ΣTᵢ² = NT² + Στᵢ². The second term is smaller than the first by a factor of order (ΔT/T)², and to leading order

σ_sc = RTs/√N.   (7)

An error δφ in Δφ is common to all points. By equation (3) it shifts ΔH_III by Tδφ, whatever the number of points. Let u be the standard uncertainty of Δφ, and let it be independent of the scatter. The variances then add:

σ_III² = (RTs)²/N + (Tu)².   (8)

The second-law value does not contain Δφ and is free of this term.

Dividing equation (6) by equation (7) gives, for large N,

σ_II/σ_sc = √12 T/ΔT.   (9)

The second-law method pays for its fitted intercept with the factor T/ΔT. The third-law method pays with the uncertainty u. It has the smaller standard deviation if

u < u*, with u* = √(σ_II² − σ_sc²)/T.   (10)

Both σ_II and σ_sc fall as 1/√N for large N, and u* falls likewise. With a fixed nonzero u, a sufficiently large number of points therefore turns the comparison of random errors in favour of the second law.

**6. A constant factor in K**

Let every K be replaced by fK, with f constant and positive. Each yᵢ then gains ln f. The slope changes by ln f · Σ(xᵢ − x̄)/Sₓₓ = 0, so ΔH_II is unchanged. Each term in equation (3) changes by −RTᵢ ln f, so that

δΔH_III = −RT ln f.   (11)

In the cell, such a factor arises when the evaluation uses an oxygen activity a* in place of the true a. Equation (1) then gives a change −½ ln a* + ½ ln a in ln K, and f = (a/a*)^(1/2).

If an error δφ is present as well, the two enthalpies differ by

ΔH_III − ΔH_II = T(δφ − R ln f),

apart from scatter. This difference alone cannot tell an error in Δφ from a constant factor in K.

**7. A temperature offset when K is read directly**

Let the recorded temperature be T′ = T + δ, with the same δ at every point. The result depends on whether the value of K itself was computed with the recorded temperature. Suppose first that it was not. An example is K = (p_eq/p°)^(−1/2), found by reading the equilibrium oxygen pressure p_eq over the two solids on a gauge whose reading is independent of the thermometer.

*Second law.* With x′ = 1/T′, the true inverse temperature is

x = 1/(T′ − δ) = x′ + δx′² + terms of order δ².

The values of ln K follow x, but they are fitted against x′. The fitted enthalpy is

ΔH_II′ = ΔH [1 + δ Σ(x′ᵢ − x̄′)x′ᵢ² / Σ(x′ᵢ − x̄′)²].

Write x′² = x̄′² + 2x̄′(x′ − x̄′) + (x′ − x̄′)². In the quotient of sums, the first term gives zero and the second gives 2x̄′. The third gives Σ(x′ᵢ − x̄′)³/Σ(x′ᵢ − x̄′)², whose magnitude is at most the largest |x′ᵢ − x̄′|. Relative to x̄′ it vanishes as ΔT/T tends to zero. To leading order x̄′ = 1/T, and

δΔH_II/ΔH = 2δ/T.   (12)

*Third law.* Since Δφ is constant, the recorded temperature enters as a prefactor alone. Each point gives T′(Δφ − R ln K) = (T′/T)ΔH = (1 + δ/T)ΔH at its own temperature T. Averaging to leading order in ΔT/T gives

δΔH_III/ΔH = δ/T.   (13)

The second-law bias is thus twice the third-law bias.

**8. A temperature offset when K comes from an emf**

In the cell, K is computed from E by equation (1), and the recorded temperature enters that computation. Equations (1) and (2) combine to

2FE = −ΔH + TΣ, with Σ = ΔS + ½R ln a.

Here Σ is the entropy change of the reaction with oxygen taken from air. The evaluation divides by T′ instead of T:

R ln K′ = 2FE/T′ − ½R ln a.

Insert T = T′ − δ into 2FE:

R ln K′ = −(ΔH + δΣ)/T′ + Σ − ½R ln a = −(ΔH + δΣ)/T′ + ΔS.

This is a straight line in 1/T′ with the correct intercept. Its slope gives the second-law enthalpy ΔH + δΣ. The third-law expression T′(ΔS − R ln K′) gives the same value at every point. Hence

δΔH_II = δΔH_III = δΣ,   (14)

without any expansion in δ/T or ΔT/T. Equations (12) and (13) do not apply to this evaluation.

A constant voltage error η behaves in a similar way. It adds 2Fη/T to R ln K, which replaces ΔH by ΔH − 2Fη in equation (2) and leaves ΔS unchanged. Both estimates shift by −2Fη. Agreement between the second-law and third-law values of an emf study therefore gives no protection against a constant offset of the thermometer or of the voltmeter.

**9. Illustration: Cu–Cu₂O against air**

The emf is read at N = 31 equally spaced temperatures from 1000 to 1300 K, so that T = 1150 K and ΔT = 300 K. The oxygen activity of the air is a = 0.21. The reaction is represented by a model with assumed constants ΔH = −170 kJ/mol and ΔS = −75 J/(mol K). The scatter s = 0.02 in ln K and the standard uncertainty u = 0.2 J/(mol K) of Δφ are assumed as well. The numbers below are results of this model.

At the mean temperature the emf is 395 mV, and the assumed scatter corresponds to 0.991 mV.

*Random errors.* Equation (5) gives

σ_II = 442 J/mol,

and the large-N form (6) gives 456 J/mol. Equation (4), summed over the inverse temperatures without expansion, gives 436 J/mol.

For the third law, the scatter term (7) is 34.3 J/mol and the term Tu is 230 J/mol. Equation (8) combines them to

σ_III = 233 J/mol.

The third-law value has the smaller standard deviation, and the larger part of it comes from Δφ. By condition (10), this order holds as long as u stays below u* = 0.383 J/(mol K).

*A constant factor.* Suppose the air is mistaken for oxygen at the standard pressure, so that a* = 1. Then f = √a = 0.458. The second-law value is unaffected, while equation (11) shifts the third-law value by 7.46 kJ/mol. This shift exceeds both standard deviations, and the comparison of the two enthalpies exposes it.

*A temperature offset.* Let the thermometer read too high by an assumed δ = 5 K. The entropy change with oxygen from air is Σ = −81.5 J/(mol K), and equation (14) gives the common bias

δΔH_II = δΔH_III = −407 J/mol.

If K had been read directly from an oxygen pressure, the same offset would have changed the second-law value by −1480 J/mol and the third-law value by −739 J/mol, from equations (12) and (13). In this model the emf evaluation has the smallest bias of the three in magnitude, but it is the same in both enthalpies and cancels from their difference.